# Balancing redox reactions by integer null space, and when conservation is insufficient

A sample of a peroxide cleaning bath is titrated with permanganate, and the burette reads 17.6 mL. To turn that volume into a peroxide content one needs the number of H₂O₂ molecules consumed per MnO₄⁻. Suppose it is taken from a balanced equation, found by matching atoms and charge. Both of these balance:

2 MnO₄⁻ + 3 H₂O₂ + 6 H⁺ → 2 Mn²⁺ + 6 H₂O + 4 O₂

2 MnO₄⁻ + 5 H₂O₂ + 6 H⁺ → 2 Mn²⁺ + 8 H₂O + 5 O₂

For the sample treated below, the first gives 1.80 wt% peroxide and the second 2.99 wt%. Neither contains an arithmetic error. What is missing is a count of how many coefficients conservation leaves free, and a chemical condition to fix them.

## A three-species example by hand

Take H₂O₂, H₂O and O₂, in that order. Let $v$ hold their coefficients, negative for a species consumed and positive for one formed. All three are neutral, so only hydrogen and oxygen need rows:

$$A=\begin{pmatrix}2&2&0\\2&1&2\end{pmatrix},\qquad Av=0 .$$

Each column lists the atoms in one species. We combine columns, using whole-number multiples, until one combination contains no atoms at all. That combination is a balanced reaction.

The columns are $(2,2)$, $(2,1)$ and $(0,2)$. Clear the hydrogen entry of the second by subtracting the first:

$$\mathrm{H_2O}-\mathrm{H_2O_2}:\quad(2,1)-(2,2)=(0,-1).$$

The first column is now the only one containing hydrogen, so it is set aside. The other two have oxygen entries $-1$ and $2$. Adding twice the former to the latter gives zero:

$$\mathrm{O_2}+2(\mathrm{H_2O}-\mathrm{H_2O_2}):\quad(0,2)+2(0,-1)=(0,0).$$

Hence $v=(-2,2,1)$, which is the disproportionation of peroxide:

**D:** 2 H₂O₂ → 2 H₂O + O₂

Two columns were set aside and one became zero. There is one independent reaction, unique up to a common factor.

If O₂ is left out of the list, the columns $(2,2)$ and $(2,1)$ are independent and nothing reduces to zero. No reaction exists among the listed species. If peroxide is nevertheless seen to decompose, the list lacks a product.

## The method in general

For $n$ species, give $A$ one row per element and one row for charge. Its solution space has dimension

$$\text{nullity}=n-\operatorname{rank}A .$$

Nullity zero means no reaction, and nullity one means coefficients unique up to scale. A larger nullity means that inequivalent equations balance.

The integer algorithm handles the rows in turn:

1. Among the columns not yet set aside, choose the one with the smallest nonzero entry in the current row, in absolute value.
2. Subtract whole-number multiples of it from the others, leaving remainders smaller than that entry.
3. Repeat until at most one nonzero entry remains in the row. If there is one, set its column aside.
4. After the last row, the remaining columns are zero. The combinations of species that produced them are the reactions.

Step 3 ends because the smallest nonzero entry is a positive integer in absolute value and falls at each repetition.

The result generates every integer solution. Adding a whole multiple of one column to another, or exchanging two columns, can be undone by an operation of the same kind. The combined operation is therefore an integer matrix $U$ with an integer inverse and determinant $\pm1$:

$$AU=[\,H\;\;0\,].$$

The columns of $H$ are those set aside. Each has a nonzero entry in a row where all later columns vanish, so they are independent. Let $v$ be an integer solution and define $y=U^{-1}v$, which is also an integer vector. Split $y$ into $y_1$, multiplying $H$, and $y_2$, multiplying the zero block. Then

$$0=Av=AUy=Hy_1 ,$$

and independence gives $y_1=0$. So $v=Uy$ is a whole-number combination of the last columns of $U$.

## Permanganate and peroxide

The species are MnO₄⁻, H₂O₂, H⁺, Mn²⁺, H₂O and O₂. With rows H, Mn, O and charge,

$$A=\begin{pmatrix}0&2&1&0&2&0\\1&0&0&1&0&0\\4&2&0&0&1&2\\-1&0&1&2&0&0\end{pmatrix}.$$

In the hydrogen row, H⁺ has the smallest nonzero entry. Subtracting it twice from H₂O₂ and from H₂O leaves two hydrogen-free combinations:

$$\mathrm{H_2O_2}-2\mathrm{H^+},\qquad \mathrm{H_2O}-2\mathrm{H^+}.$$

In the manganese row, set MnO₄⁻ aside and keep $\mathrm{Mn^{2+}}-\mathrm{MnO_4^-}$. In the oxygen row, the second combination above contains one oxygen atom, so it clears the others. Three combinations remain, free of atoms but not of charge:

$$\begin{aligned}
p&=\mathrm{H_2O_2}+2\mathrm{H^+}-2\mathrm{H_2O}, &&\text{charge }+2,\\
m&=\mathrm{Mn^{2+}}-\mathrm{MnO_4^-}+4\mathrm{H_2O}-8\mathrm{H^+}, &&\text{charge }-5,\\
o&=\mathrm{O_2}+4\mathrm{H^+}-2\mathrm{H_2O}, &&\text{charge }+4 .
\end{aligned}$$

These are half-reactions without their electrons. For instance, $m$ is the reduction of permanganate, whose missing charge is supplied by five electrons.

The charge row now requires whole-number combinations of $2$, $-5$ and $4$ that vanish. First, $o-2p$ has charge $4-4=0$. Next, $m+3p$ has charge $1$, and subtracting it twice from $p$ gives

$$p-2(m+3p)=-2m-5p,\qquad\text{charge }10-10=0 .$$

Written out in the original species order, the two results are

$$(0,-2,0,0,2,1),\qquad(2,-5,6,-2,2,0).$$

Four columns were set aside, so the rank is 4 and the nullity is $6-4=2$.

The first vector is D. The second reads 5 H₂O₂ + 2 Mn²⁺ → 2 MnO₄⁻ + 6 H⁺ + 2 H₂O. It is also the unique balance when O₂ is omitted from the list. It puts permanganate and peroxide on opposite sides, so without O₂ as a product they cannot both be consumed. Even at nullity one, the signs must be compared with the intended reaction.

## All the equations that balance

Let $a,b,c$ be the amounts of MnO₄⁻, H₂O₂ and H⁺ consumed, and $d,e,f$ the amounts of Mn²⁺, H₂O and O₂ formed. Conservation gives

$$\begin{aligned}
\text{Mn:}&\quad a=d, & \text{charge:}&\quad -a+c=2d,\\
\text{H:}&\quad 2b+c=2e, & \text{O:}&\quad 4a+2b=e+2f .
\end{aligned}$$

The first two give $c=3a$. Hydrogen then gives $e=b+3a/2$. For $e$ to be whole, $a$ must be even, so write $a=2s$. Then $c=6s$, $d=2s$ and $e=b+3s$. Oxygen gives

$$2f=8s+2b-(b+3s)=5s+b .$$

The complete set of integer solutions is therefore

$$(a,b,c,d,e,f)=\left(2s,\;b,\;6s,\;2s,\;b+3s,\;\frac{5s+b}{2}\right),\qquad s+b\text{ even}.$$

The parity condition makes $f$ whole, since $5s+b$ and $s+b$ differ by the even number $4s$.

For $s=1$, every positive odd $b$ gives an equation with the intended sides. The choices $b=1,3,5,7$ are four inequivalent members of an unlimited family.

Setting $b=0$, $s=2$ gives the oxidation of water by permanganate:

**W:** 4 MnO₄⁻ + 12 H⁺ → 4 Mn²⁺ + 6 H₂O + 5 O₂

As vectors, all solutions obey

$$v=\frac{s}{2}\,W+\frac{b}{2}\,D .$$

Permanganate fixes the first weight, because W consumes four and D none. Peroxide fixes the second, because D consumes two and W none. When neither reagent is formed, $s$ and $b$ are nonnegative, so every reaction with the intended sides is a nonnegative mixture of W and D. The usual equation, which we call R, has $s=1$ and $b=5$:

$$2R=W+5D .$$

This relation exposes a trap in working with fractions. If $a$ and $b$ are chosen as free variables, the rational basis is

$$(a,b,c,d,e,f)=(1,0,3,1,\tfrac32,\tfrac54)\quad\text{and}\quad(0,1,0,0,1,\tfrac12).$$

Clearing denominators multiplies these by 4 and 2, giving W and D. Their whole-number combinations have even $s$ and therefore miss R. They also have even $b$. Since $s$ and $b$ must have equal parity, the full set consists of the even–even and odd–odd pairs, and W and D generate only the first half. The column algorithm avoids this loss.

## The missing condition

R follows if the oxygen atoms of peroxide are treated as a separate element P. Write H₂O₂ as H₂P₂ and O₂ as P₂, leaving the oxygen in MnO₄⁻ and H₂O as O. The old oxygen balance splits in two:

$$\text{P: }2b=2f,\qquad \text{O: }4a=e .$$

Their sum is the old balance, so the split adds one independent condition. The rank rises to 5 and the nullity falls to 1. Substituting the general solution into $f=b$ gives

$$\frac{5s+b}{2}=b\quad\Longrightarrow\quad b=5s .$$

With $s=1$ this is R, and the H₂O₂ to MnO₄⁻ ratio is $5/2$.

The tag makes two chemical claims: all O₂ comes from peroxide, and no peroxide oxygen ends in water. Neither suffices alone. The first still permits D, whose O₂ comes from peroxide while half the peroxide oxygen enters water. The second still permits W alongside R. Together they exclude both as separate contributions.

Half-reactions contain the same information. The chosen pair is

MnO₄⁻ + 8 H⁺ + 5 e⁻ → Mn²⁺ + 4 H₂O

H₂O₂ → O₂ + 2 H⁺ + 2 e⁻

Taking the first twice and the second five times cancels ten electrons, leaves $16-10=6$ H⁺ consumed, and gives R. The uniqueness came from making the oxidation of peroxide the only source of O₂, which excludes oxidation of water, and from giving peroxide no reduction half-reaction.

## Measurement in place of an assumption

Without the tag, two measured amounts can fix the net change, provided at least one of them is H₂O₂, H₂O or O₂. The amounts of MnO₄⁻, H⁺ and Mn²⁺ always stand as 1 : 3 : 1, so a pair drawn from these three leaves $b$ free. From $2f=5s+b$ and $s=a/2$,

$$b=2f-\frac52a .$$

This also holds for fractional amounts in mmol, because it uses conservation and not the whole-number condition. It assumes that the six listed species are the only ones changed.

As an illustration, choose $a=0.352$ mmol of permanganate consumed and $f=0.930$ mmol of O₂ formed. Then

$$b=2(0.930)-2.5(0.352)=0.980\ \text{mmol},$$

and $b/a=2.784$, above 2.5. The net change is that of R plus 0.10 mmol of peroxide lost through D. It does not establish the molecular pathway: since $2R=W+5D$, different combinations of reactions have the same net change.

## Why free energy does not choose the ratio

Take rough standard potentials in acid of 1.5 V for MnO₄⁻/Mn²⁺, 0.7 V for O₂/H₂O₂ and 1.8 V for H₂O₂/H₂O. Adding the last two reductions takes O₂ to water with four electrons. Free energies add, so

$$4E(\mathrm{O_2/H_2O})=2(0.7)+2(1.8)\ \text{V},$$

which gives 1.25 V. The cell voltages are then

- R: $1.5-0.7=0.80$ V, with 10 electrons;
- W: $1.5-1.25=0.25$ V, with 20 electrons;
- D: $1.8-0.7=1.10$ V, with 2 electrons.

All are positive, so all three reactions are downhill under standard conditions. Every reaction with the intended sides is a nonnegative mixture of W and D and is downhill too. The sign of the free energy cannot select $b$. The ratio observed over a finite time depends on the relative rates of the pathways.

## A peroxide assay

Consider a dilute sulfuric acid–peroxide cleaning bath with a few wt% peroxide, a rough working range. The chosen sample is 1.0 mL, with assumed density 1.0 g/mL. It is put into 100 mL of solution containing 1.0 mol/L H⁺ and titrated with 0.020 mol/L permanganate.

The 17.6 mL reading corresponds to

$$n(\mathrm{MnO_4^-})=0.020\times17.6=0.352\ \text{mmol}.$$

If R is the whole reaction, the peroxide amount is $2.5\times0.352=0.880$ mmol. With molar mass 34.014 g/mol, the content is

$$100\times\frac{0.880\times10^{-3}\times34.014}{1.0}=2.99\ \text{wt\%}.$$

With the reading held fixed, the inferred content is proportional to $b$: 0.60, 1.80, 2.99 and 4.19 wt% for $b=1,3,5,7$. The acid consumed is $3\times0.352=1.056$ mmol, about 1% of the 100 mmol supplied, so acid does not run short.

**Decomposition during titration.** Let $N$ be the peroxide remaining, $q$ its constant rate of consumption by fast reaction with added titrant, and $k$ a first-order loss constant for D:

$$\frac{dN}{dt}=-q-kN .$$

The quantity $N+q/k$ decays exponentially, so

$$N=(N_0+q/k)e^{-kt}-q/k .$$

At the endpoint $N=0$, hence $t_*=\ln(1+kN_0/q)/k$. The titration reports $qt_*$ instead of $N_0$. With $x=kN_0/q$,

$$\frac{qt_*}{N_0}=\frac{\ln(1+x)}{x}\approx1-\frac{x}{2}\qquad(x\ll1).$$

A flow of 4.0 mL/min takes $17.6/4.0$ min, or 264 s. For an assumed loss of 1.0% per hour, $x=0.01\times264/3600=7.3\times10^{-4}$, and the result is low by 0.037% of the true amount. Here $N_0/q$ was set equal to the 264 s, which is accurate for small $x$. Solving the full expression numerically for a 1% deficit with $N_0/q=264$ s gives a rate constant $k=0.276$ per hour; holding the endpoint time at 264 s instead gives 0.274 per hour. At fixed flow and sample size, D during the titration reaches 1% only if decomposition in the flask is that fast. Loss before the titration starts is extra: at 1.0% per hour, a wait of 5 min costs 0.08%.

**Endpoint and manganese product.** One excess drop of 0.05 mL raises the result by $0.05/17.6=0.28\%$. If some manganese stops at MnO₂, the tagged balance for that route is

2 MnO₄⁻ + 3 H₂O₂ + 2 H⁺ → 2 MnO₂ + 4 H₂O + 3 O₂

with ratio 1.5. If an assumed 1% of the manganese takes this route, the mean ratio is $0.99(2.5)+0.01(1.5)=2.49$. Using 2.5 then overstates the peroxide by 0.40%.

**Reverse reaction.** At 298.15 K the rough voltage of R gives $\log_{10}K=10FE/(RT\ln10)\approx135$. Each 0.01 V in $E$ shifts this by 1.7, so the last digit is not significant. Let $2y$ and $5y$ be the residual concentrations of permanganate and peroxide at equivalence. With unit activity coefficients and O₂ at about 1 atm,

$$K=\frac{[\mathrm{Mn^{2+}}]^2}{(2y)^2(5y)^5[\mathrm{H^+}]^6}.$$

The final volume is 118.6 mL, so $[\mathrm{Mn^{2+}}]=0.352/118.6$ mol/L and $[\mathrm{H^+}]=(100-1.056)/118.6$ mol/L. The peroxide residue is then of order $10^{-20}$ mol/L, negligible here.

**Measuring the oxygen.** R releases 0.880 mmol of O₂, or 21.5 mL of dry ideal gas at 298.15 K and 1 atm. With a rough solubility of $1.3\times10^{-3}$ mol/(L atm), initially oxygen-free liquid equilibrated with 1 atm of O₂ would retain about 0.15 mmol, or 18% of the oxygen. Supersaturated liquid could retain more. Because $b$ contains $2f$, missing 0.15 mmol lowers the inferred peroxide by about 0.3 mmol, more than the 0.10 mmol excess in the earlier illustration. Water vapour at a rough 0.03 atm acts the other way, raising the collected volume by 3%.

The assay also assumes that peroxide is the only substance oxidized, which a real bath with additives may not satisfy. An additive giving up $z$ electrons per molecule is counted as $z/2$ molecules of peroxide, because peroxide gives up two. If additives supply 1% as many electrons as the peroxide, the result is 1% high. The 2.99 wt% is thus conditional on negligible oxidizable additives, besides the pathway expressed by R. It is also inversely proportional to the assumed density. A bath with several wt% sulfuric acid is nearer 1.05 g/mL, which would give 2.85 wt%. That shift is larger than the decomposition, endpoint and MnO₂ errors estimated above, so a real sample should be weighed.

## A wet etch with one free scale, then two

Nullity two is not a general property of redox reactions. Let acid dichromate attack CdTe and leave elemental tellurium. If $x$ CdTe and $y$ Cr₂O₇²⁻ are consumed, the elements require $x$ Cd²⁺, $x$ Te, $2y$ Cr³⁺, $7y$ H₂O and $14y$ H⁺. Charge gives

$$-2y+14y=2x+6y\quad\Longrightarrow\quad x=3y .$$

One free scale remains, and $y=1$ gives

3 CdTe + Cr₂O₇²⁻ + 14 H⁺ → 3 Cd²⁺ + 3 Te + 2 Cr³⁺ + 7 H₂O

Now let $z$ of the tellurium leave as TeO₂. Water becomes $7y-2z$ and acid $14y-4z$, so charge gives

$$12y-4z=2x+6y\quad\Longrightarrow\quad x=3y-2z .$$

Both $y$ and $z$ are free, and the nullity is two. The tellurium product ratio must then be measured or justified chemically. The same happens when MnO₂ joins the permanganate list: the nullity rises to three, and the peroxide tag lowers it to two, leaving the manganese product ratio open.

A unique balance is therefore a statement about a chosen list of species. It does not show that the list is complete, or that the reaction is fast.
